# The Large-Distance Tail of the Neutral Thomas-Fermi Atom

## Theorem

Atomic units are used throughout. Consider the Thomas-Fermi model of a neutral atom: a point nucleus of charge $Z$, non-relativistic electrons, and no exchange or correlation. Let $V(r)$ be the electrostatic potential, so that an electron has potential energy $-V$. Write

$$V(r)=\frac{Z}{r}\,\varphi(x),\qquad r=bx,\qquad b=\frac12\left(\frac{3\pi}{4}\right)^{2/3}Z^{-1/3}.$$

Assume that $\varphi\ge 0$ is continuous for $x\ge0$, twice differentiable for $x>0$, and satisfies

$$\varphi''=\frac{\varphi^{3/2}}{\sqrt x},\qquad \varphi(0)=1,\qquad \varphi(\infty)=0. \tag{1}$$

The existence of this solution is taken as given. Define

$$\lambda=\frac{\sqrt{73}-7}{2}\approx0.772.$$

Then there is a finite number $F>0$, the same for all $Z$, such that as $x\to\infty$

$$\varphi(x)=\frac{144}{x^3}\left[1-Fx^{-\lambda}+O(x^{-2\lambda})\right], \tag{2}$$

and the electron density obeys, as $r\to\infty$ at fixed $Z$,

$$n(r)=\frac{243\pi}{8r^6}\left[1-\frac32F\left(\frac br\right)^{\lambda}+O\!\left(\left(\frac br\right)^{2\lambda}\right)\right]. \tag{3}$$

The leading tail is therefore independent of $Z$. Its relative correction is not: since $b\propto Z^{-1/3}$, the correction scales as $Z^{-\lambda/3}$.

Sommerfeld's function $144/x^3$ solves the differential equation in (1) but diverges at $x=0$. It is the limiting form of the atomic solution, and the proof must show that the atom approaches it.

## Where the equation comes from

In the Thomas-Fermi model the electrons at each point fill momentum states up to a local Fermi momentum $p_F$. For the neutral atom the highest filled energy is zero, the potential energy at infinity, so $p_F^2/2=V$. With two spin states per orbital state,

$$n=\frac{p_F^3}{3\pi^2}=\frac{(2V)^{3/2}}{3\pi^2}. \tag{4}$$

Electrons carry negative charge, so away from the nucleus Poisson's equation is $\nabla^2V=4\pi n$. For a spherical potential this reads $(rV)''=4\pi rn$. Inserting $rV=Z\varphi(r/b)$ and (4) gives

$$\frac{Z}{b^2}\varphi''=\frac{4\pi r}{3\pi^2}\left(\frac{2Z\varphi}{r}\right)^{3/2}
=\frac{2^{7/2}Z^{3/2}}{3\pi}\,\frac{\varphi^{3/2}}{\sqrt{bx}}.$$

Multiplication by $b^2/Z$ leaves the factor $2^{7/2}Z^{1/2}b^{3/2}/(3\pi)$ on the right. It equals one when

$$b^3=\frac{9\pi^2}{128Z}, \tag{5}$$

which is the $b$ of the theorem. The condition $\varphi(0)=1$ says that $V\to Z/r$ at the nucleus.

The condition at infinity expresses neutrality. Since $4\pi r^2n=r(rV)''$, the number of electrons is

$$N=Z\int_0^\infty x\varphi''\,dx=Z\big[x\varphi'-\varphi\big]_0^\infty .$$

Near zero $\varphi''$ behaves as $x^{-1/2}$, which is integrable, so $\varphi'$ stays finite and $x\varphi'\to0$. At large $x$ the function is convex and tends to zero, so it decreases, and $\tfrac x2|\varphi'(x)|\le\varphi(x/2)-\varphi(x)\to0$. Hence $N=Z$.

The solution is also strictly positive. If it vanished at some $x_0>0$, that point would be a minimum, with $\varphi'(x_0)=0$ too. The initial-value problem started there has the unique solution $\varphi=0$, which contradicts $\varphi(0)=1$.

## Lemma 1: the power solution

The only positive power $Ax^{-p}$, with $p>0$, that solves the differential equation is $144/x^3$.

**Proof.** Substitution gives

$$p(p+1)A\,x^{-p-2}=A^{3/2}x^{-3p/2-1/2}.$$

The powers agree when $p+2=\tfrac32p+\tfrac12$, so $p=3$. The coefficients then require $12A=A^{3/2}$, so $\sqrt A=12$ and $A=144$. ∎

## Lemma 2: comparison

Let $\varphi_1$ and $\varphi_2$ be positive solutions of the differential equation that vanish at infinity. If $\varphi_1-\varphi_2$ is negative and stays away from zero as $x\to0$, then $\varphi_1\le\varphi_2$ everywhere.

**Proof.** Let $d=\varphi_1-\varphi_2$. If $d$ were positive somewhere, it would have a positive maximum at some finite $x_*>0$, because it is negative near zero and vanishes at infinity. At a maximum $d''(x_*)\le0$. But the equation gives

$$d''(x_*)=\frac{\varphi_1^{3/2}-\varphi_2^{3/2}}{\sqrt{x_*}}>0,$$

a contradiction. ∎

The same argument shows that (1) has only one solution. For two solutions of (1), $d$ vanishes at $x=0$ and at infinity, so a positive value of $d$ anywhere would again give a positive maximum at some finite $x_*>0$, which is impossible. Exchanging the two solutions gives $d=0$. Since (1) does not contain $Z$, the function $\varphi$, and with it $F$, is the same for all $Z$.

## Lemma 3: the atom approaches Sommerfeld's form

Let $u=x^3\varphi/144$. Then $u\le1$, $u$ never decreases, and $u\to1$ as $x\to\infty$.

**Proof.** *Upper bound.* Near $x=0$ the difference $\varphi-144/x^3$ tends to $-\infty$. Lemma 2 gives $\varphi\le144/x^3$, that is, $u\le1$.

*Monotonicity.* For $k>1$ let $\varphi_k(x)=k^3\varphi(kx)$. This is again a solution, because

$$\varphi_k''(x)=k^5\varphi''(kx)=k^5\frac{\varphi(kx)^{3/2}}{\sqrt{kx}}
=\frac{\left[k^3\varphi(kx)\right]^{3/2}}{\sqrt x}.$$

Its value at zero is $k^3>1=\varphi(0)$, so Lemma 2 gives $\varphi(x)\le k^3\varphi(kx)$. Multiplying by $x^3$,

$$x^3\varphi(x)\le(kx)^3\varphi(kx).$$

Thus $u$ never decreases. Being positive and bounded by one, it has a limit $L$ with $0<L\le1$.

*Value of the limit.* Both $\varphi$ and $\varphi'$ vanish at infinity, so integrating $\varphi''$ twice gives

$$\varphi(x)=\int_x^\infty(s-x)\varphi''(s)\,ds,\qquad
\varphi''(s)=\frac{1728\,u(s)^{3/2}}{s^5}.$$

The number is $144^{3/2}=1728$. For large $x$ the factor $u(s)^{3/2}$ is as close to $L^{3/2}$ as desired throughout the integral, and

$$x^3\int_x^\infty\frac{s-x}{s^5}\,ds=x^3\left(\frac1{3x^3}-\frac{x}{4x^4}\right)=\frac1{12}.$$

Therefore $144L=1728L^{3/2}/12=144L^{3/2}$. Since $L>0$, it follows that $L=1$. ∎

One integration of $\varphi''$ also gives $x^4\varphi'\to-1728/4=-432$. Hence

$$x\frac{du}{dx}=\frac{3x^3\varphi+x^4\varphi'}{144}\to\frac{432-432}{144}=0, \tag{6}$$

a fact needed below.

## Lemma 4: the equation for the deviation

Let $t=\ln x$ and $v=1-u$, and from here on let a prime on $u$, $v$ or $w$ mean $d/dt$. Then $0<v<1$ and

$$v''-7v'-6v=-g(v),\qquad g(v)=12\left[(1-v)^{3/2}-1+\tfrac32v\right], \tag{7}$$

with $\tfrac92v^2\le g(v)\le6v^2$.

**Proof.** With $\varphi=144x^{-3}u$ and $d/dx=x^{-1}d/dt$,

$$\frac{d\varphi}{dx}=144x^{-4}(u'-3u),\qquad
\frac{d^2\varphi}{dx^2}=144x^{-5}(u''-7u'+12u).$$

The right side of the Thomas-Fermi equation is $1728x^{-5}u^{3/2}$, so

$$u''-7u'+12u=12u^{3/2}.$$

Put $u=1-v$ and use $12(1-v)^{3/2}=12-18v+g$:

$$-v''+7v'+12-12v=12-18v+g,$$

which rearranges to (7).

The expansion of $(1-v)^{3/2}$ is $1-\tfrac32v+\tfrac38v^2+\dots$. The coefficient of $v^{k+1}$ is that of $v^k$ times $(k-\tfrac32)/(k+1)$. This factor is positive for $k\ge2$, so all coefficients from the quadratic term on are positive. Consequently $g/v^2$ increases from $12\cdot\tfrac38=\tfrac92$ at $v=0$ to $12\cdot\tfrac12=6$ at $v=1$.

Positivity of $\varphi$ gives $v<1$, and Lemma 3 gives $v\ge0$. If $v$ vanished at some point it would vanish at all larger $x$, since it never increases. By uniqueness $\varphi$ would equal $144/x^3$ for all $x>0$, contradicting $\varphi(0)=1$. ∎

For small $v$ the term $g$ is of second order. The linear equation has solutions $e^{st}=x^s$ with $s^2-7s-6=0$. The roots are $s=\mu$ and $s=-\lambda$, where

$$\mu=\frac{7+\sqrt{73}}2\approx7.772,\qquad \mu-\lambda=7,\qquad \mu\lambda=6. \tag{8}$$

This is the origin of the exponent. The linear equation alone does not show that the atom follows the decaying root with a finite non-zero amplitude. The next lemma does.

## Lemma 5: the rate of approach

The local exponent of $v$ satisfies

$$\lambda(1-v)\le-\frac{v'}{v}<\lambda, \tag{9}$$

and $vx^\lambda$ has a finite positive limit $F$.

**Proof.** Let $w=v'+\lambda v$. By (8) and (7),

$$w'-\mu w=v''-(\mu-\lambda)v'-\mu\lambda v=v''-7v'-6v=-g.$$

Hence $(e^{-\mu t}w)'=-e^{-\mu t}g$. By Lemma 3 and (6), $w\to0$ at infinity, so integrating from $t$ to infinity leaves no boundary term there:

$$w(t)=\int_t^\infty e^{\mu(t-s)}g(v(s))\,ds. \tag{10}$$

This is the step at which the growing root is excluded. The integrand is positive, so $w>0$. Since $v$ never increases, $g(v(s))\le6v(s)^2\le6v(t)^2$, and

$$0<w\le\frac{6v^2}{\mu}=\lambda v^2.$$

Inserting $w=v'+\lambda v$ and dividing by $v$ gives (9).

Now consider two functions, $P=ve^{\lambda t}=vx^\lambda$ and $Q=P/(1-v)$. The first rises, because $P'=e^{\lambda t}w>0$. The second never rises, because

$$(\ln Q)'=\lambda+\frac{v'}v+\frac{v'}{1-v}=\lambda+\frac{v'}{v(1-v)}\le0,$$

where the last step is the left inequality in (9). Since $P<Q$, the rising function is bounded and has a finite positive limit $F$. Since $v\to0$, $Q$ has the same limit. ∎

## Proof of the theorem

Lemma 5 gives $P\le F\le P/(1-v)$. With $q=Fx^{-\lambda}$ this becomes $q(1-v)\le v\le q$, and so

$$0\le q-v\le qv\le q^2. \tag{11}$$

Thus $v=Fx^{-\lambda}+O(x^{-2\lambda})$, which is (2).

For the density, (5) gives the potential in terms of $u$:

$$V=\frac{Z}{r}\,\frac{144b^3}{r^3}\,u=\frac{144\cdot9\pi^2}{128}\,\frac{u}{r^4}=\frac{81\pi^2}{8r^4}\,u .$$

The nuclear charge has cancelled, because $b^3\propto1/Z$. Equation (4) then yields

$$n=\frac1{3\pi^2}\left(\frac{81\pi^2}{4r^4}\right)^{3/2}u^{3/2}
=\frac{1}{3\pi^2}\,\frac{729\pi^3}{8r^6}\,u^{3/2}
=\frac{243\pi}{8r^6}\,u\!\left(\frac rb\right)^{3/2}. \tag{12}$$

Finally $u^{3/2}=(1-v)^{3/2}=1-\tfrac32v+O(v^2)$, and (11) with $x=r/b$ gives (3). ∎

## Remarks

**How $Z$ enters.** Equation (12) holds at every $r>0$ in the model. All dependence on $Z$ sits in the argument $r/b\propto rZ^{1/3}$. As $u$ never decreases and never exceeds one, the density at fixed $r$ does not fall when $Z$ is raised, and it approaches $243\pi/(8r^6)$ from below as $Z\to\infty$. The tail is thus reached in two ways: by going outward at fixed $Z$, or by increasing $Z$ at fixed $r$. The second way is formal at atomic radii: reaching 90% of the tail needs $Z\approx5\times10^8$ at $r=1$ bohr and $Z\approx5\times10^5$ at $r=10$ bohr, while $Z=100$ gives only 2% and 42% of the tail at these radii. Within the model, added nuclear charge comes with added electrons that screen it, and the outer potential tends to $81\pi^2/(8r^4)$, which retains no memory of the nucleus.

**The amplitude $F$.** The large-$x$ equation cannot fix $F$. The rescaling $\varphi\to k^3\varphi(kx)$ preserves the equation and the coefficient 144 but changes $F$ to $Fk^{-\lambda}$. The condition $\varphi(0)=1$ selects the scale, so $F$ requires the whole solution. Integrating inward from the asymptotic form and rescaling to $\varphi(0)=1$ gives $F=13.271$.

**The next term.** In (10), $g=\tfrac92q^2+O(q^3)$ and $q^2\propto e^{-2\lambda t}$, so $w=\tfrac92q^2/(\mu+2\lambda)+O(q^3)$. Integrating $P'=e^{\lambda t}w$ from $t$ to infinity gives $F-P$, and multiplication by $e^{-\lambda t}$ gives

$$v=q-cq^2+O(q^3),\qquad c=\frac{9/2}{\lambda(\mu+2\lambda)}=\frac{9/2}{18-14\lambda}\approx0.626.$$

The last form uses $\lambda\mu=6$ and $\lambda^2=6-7\lambda$. The numerical solution at $x=10^4$ gives $(q-v)/q^2=0.622$, which still contains a remainder of order $q$.

**The growing root.** A small disturbance of $u$ near one generally contains a part proportional to $x^\mu$. While it remains small, this part grows by $10^{7.772}\approx6\times10^7$ per decade of $x$, so outward integration is badly conditioned. In the numerical check, wrong values of $x^3\varphi$ were imposed at a distant end point. Their effect died away inward with a measured exponent of 7.772, and the interior still approached 144.

**Positive ions.** The theorem needs neutrality. If $N<Z$, the potential at large $r$ is $(Z-N)/r$. With the highest filled energy at zero, (4) would give $n\propto r^{-3/2}$ there and an infinite number of electrons; a positive filling energy would be worse, leaving a constant density. The filling energy must be negative, and the density then vanishes beyond a finite radius. There is no power-law tail.

**Real atoms.** The local relation (4) requires the electron wavelength to be short compared with the distance over which the potential varies, which is at most $r$ here and tends to $r/4$ in the tail, where $V\propto r^{-4}$. A necessary condition is therefore $p_Fr\gg1$. From the potential above,

$$p_Fr=r\sqrt{2V}=\frac{9\pi}{2r}\sqrt u\le\frac{14.1}{r}\quad(r\text{ in bohr}).$$

The condition therefore cannot hold beyond about ten bohr, whatever $Z$ is. Since $u<1$ it is poorly met at smaller radii too: at $r=1$ bohr the table below gives $p_Fr=14.14\times(0.0028)^{1/3}\approx2.0$ for $Z=10$ and $14.14\times(0.0168)^{1/3}\approx3.6$ for $Z=80$. In general $p_Fr=\sqrt{2Zb\,x\varphi}\propto Z^{1/3}$ at fixed $x$. It vanishes at the nucleus and peaks near $x\approx2.1$, at only $2.0$ for $Z=10$ and $4.0$ for $Z=80$, so for these charges it is nowhere much larger than one. An electron bound with energy $-I$ has, far out, a radial function satisfying $(r\psi)''\approx2I\,r\psi$, and so decays exponentially. The $r^{-6}$ law is a property of the model, not of the outer density of a real atom.

## Worked example: $Z=10$ and $Z=80$

The numerical solution of (1) shows how slowly the limit is approached:

| $x$ | $x^3\varphi$ | $v$ | $-v'/v$ |
|---:|---:|---:|---:|
| 10 | 24.31 | 0.8312 | 0.2249 |
| 100 | 100.24 | 0.3039 | 0.6123 |
| 1000 | 135.13 | 0.0616 | 0.7418 |
| 10000 | 142.45 | 0.0108 | 0.7668 |

At $x=1000$ the bounds (9) require an exponent between $0.7720(1-0.0616)=0.7244$ and $0.7720$; the computed value is $0.7418$.

The two length scales are $b=0.41094$ bohr for $Z=10$ and $b=0.20547$ bohr for $Z=80$. The tail coefficient is $243\pi/8=95.43$ bohr³, or $14.14$ Å³. The ratio of the model density to the tail, $nr^6/95.43$, is:

| $r$ (bohr) | $Z=10$ | $Z=80$ |
|---:|---:|---:|
| 1 | 0.0028 | 0.0168 |
| 10 | 0.2252 | 0.3995 |
| 100 | 0.7561 | 0.8476 |
| 1000 | 0.9529 | 0.9721 |
| 10000 | 0.9919 | 0.9952 |

Each row increases with $Z$ and each column increases with $r$, as (12) requires.

The correction can be followed by hand for $Z=80$ at $r=1000$ bohr. Here $x=1000/0.20547=4867$, and

$$q=13.271\times4867^{-0.7720}=0.0189,\qquad 1-\tfrac32q=0.9717.$$

The full solution gives $0.9721$. With one more digit the two values are $0.97166$ and $0.97212$; the difference, $4.6\times10^{-4}$, is of the expected order $q^2=3.6\times10^{-4}$. The density itself is $0.9721\times95.43/10^{18}=9.28\times10^{-17}$ bohr⁻³.

The scaling with $Z$ is visible at $r=10^4$ bohr. Going from $Z=10$ to $Z=80$ halves $b$, so the leading correction should shrink by $2^{-0.772}=0.586$. The computed deviations from one are $0.00814$ and $0.00478$, with ratio $0.587$.

The density reaches 90% of the tail at $x=878.2$. This is $r=361$ bohr for $Z=10$ and $r=180$ bohr for $Z=80$. At $r=10$ bohr and $Z=80$, by contrast, $\sqrt u=(0.3995)^{1/3}=0.736$, so $p_Fr=1.414\times0.736=1.04$. The local approximation has no justification there, at a radius some eighteen times smaller than the one at which the model comes within 10% of its universal tail.

## Computed values

```
lambda, formula: 0.772002
lambda, from numerical solution: 0.77200
mu, formula: 7.772002
mu, from end disturbance: 7.772
F, inward integration: 13.2710
c, formula: 0.6257
c, from numerical solution at x=1e4: 0.622
x, x^3*phi, v, local exponent (dimensionless):
         1     0.4240   0.99706  0.00695
        10    24.3143   0.83115  0.22487
       100   100.2426   0.30387  0.61230
      1000   135.1275   0.06161  0.74177
     10000   142.4500   0.01076  0.76679
    100000   143.7365   0.00183  0.77112
x^3*phi at x=1e7: 143.992
tail coefficient 243 pi/8: 95.4259 bohr^3
tail coefficient: 14.141 angstrom^3
Z=10: b = 0.41094 bohr
Z=10: integrated electrons = 10.0000
Z=10: r (bohr), n (bohr^-3), n/tail:
        1 2.6761e-01 0.00280
       10 2.1489e-05 0.22519
      100 7.2147e-11 0.75605
     1000 9.0935e-17 0.95294
    10000 9.4649e-23 0.99186
  first-order n/tail at r=1000 bohr: 0.95160
  first-order n/tail at r=10000 bohr: 0.99182
Z=10: n/tail = 0.9 at r = 360.9 bohr
Z=80: b = 0.20547 bohr
Z=80: integrated electrons = 79.9999
Z=80: r (bohr), n (bohr^-3), n/tail:
        1 1.6060e+00 0.01683
       10 3.8124e-05 0.39952
      100 8.0883e-11 0.84760
     1000 9.2766e-17 0.97212
    10000 9.4970e-23 0.99522
  first-order n/tail at r=1000 bohr: 0.97166
  first-order n/tail at r=10000 bohr: 0.99521
Z=80: n/tail = 0.9 at r = 180.5 bohr
n/tail = 0.9 at x = 878.2
```
